\section*{How the sliding barrier of a parallel WSe$_2$ bilayer responds to change}

In a rhombohedral-stacked WSe$_2$ bilayer the two polar states, AB and BA, are exchanged by sliding one layer over the other. Four conditions are changed below, one at a time: the layer spacing, the in-plane strain, a vertical electric field and the shape of the stacking energy. For each change the question is whether the sliding barrier rises or falls, and by how much.

\subsection*{The result to reason from}

Both layers are rigid and have the same orientation and lattice constant $a$. The vector $\mathbf r=(x,y)$ is the displacement of the top layer from AA stacking, where like atoms face each other. Energies are per unit cell, at a layer spacing that stays fixed during the slide. With threefold symmetry and the shortest reciprocal vectors alone,
\begin{equation}
V(\mathbf r)=E_0+A\sum_{j=1}^{3}\cos(\mathbf G_j\cdot\mathbf r+\varphi_0),\qquad \mathbf G_1+\mathbf G_2+\mathbf G_3=0 .
\end{equation}
At AB all three phases $\mathbf G_j\cdot\mathbf r$ equal $2\pi/3$ modulo $2\pi$, and at BA they equal $-2\pi/3$. Hence $E_{AB}-E_{BA}=-3\sqrt3\,A\sin\varphi_0$. Degeneracy of AB and BA requires $\sin\varphi_0=0$, and the sign of $A$ absorbs the choice $\varphi_0=\pi$. We set $\varphi_0=0$ and take AA to lie above AB, so $A>0$.

Take $x$ along the line through AA, AB and BA, and define $\theta=2\pi x/(\sqrt3 a)$ and $t=2\pi y/a$. Then
\begin{equation}
V=E_0+A\,(2\cos\theta\cos t+\cos2\theta).
\end{equation}
On the line $t=0$, AA is at $\theta=0$, AB at $2\pi/3$ and BA at $4\pi/3$. Halfway between AB and BA, at $\theta=\pi$, the second derivative is $-2A$ along $\theta$ and $+2A$ along $t$, so this point is a saddle. The energies relative to $E_0$ are $3A$ at AA, $-\tfrac32A$ at AB and BA, and $-A$ at the saddle. With $\Delta=E_{AA}-E_{AB}=\tfrac92A$, the barrier is
\begin{equation}
E_b=E_{\rm saddle}-E_{AB}=\tfrac12A=\frac{\Delta}{9}.
\end{equation}

\textbf{Reference case.} We use an assumed $\Delta=$ 60 meV, which gives $E_b=$ 6.67 meV. The model gives each layer the in-plane lattice constant of bulk 2H-WSe$_2$, $a=$ 3.282 \AA{} (compiled value, arXiv:1605.07067). The slide from AB to BA then covers $a/\sqrt3=$ 1.89 \AA.

\subsection*{Change 1: the layers move closer}

\textbf{Reasoning.} Suppose that a smaller spacing raises $\Delta$ and leaves the form of $V$ as it is. The ratio $1/9$ contains no spacing, so the barrier rises by the same factor as $\Delta$.

\textbf{Calculation.} Let $\Delta\propto e^{-\kappa d}$, with an assumed $\kappa=$ 2 \AA$^{-1}$. Reducing the spacing $d$ by $\delta=$ 0.1 \AA{} gives
\begin{equation}
E_b'=\frac{\Delta}{9}\,e^{\kappa\delta}.
\end{equation}
The barrier rises by 22.1\%, to 8.14 meV.

\subsection*{Change 2: both layers are stretched equally}

\textbf{Reasoning.} Equal biaxial strain $\epsilon$ in both layers keeps the threefold symmetry and the degeneracy. If $\Delta$ per cell is held fixed, the barrier per cell cannot change. Each cell covers more area, however, so the barrier per area falls.

\textbf{Calculation.} The cell area is $\tfrac{\sqrt3}{2}a^2$, and therefore
\begin{equation}
\frac{E_b}{\text{area}}=\frac{2\Delta}{9\sqrt3\,a^2(1+\epsilon)^2}.
\end{equation}
For $\epsilon=$ 1\% this quantity falls from 71.5 to 70.1 meV/nm$^2$, a drop of 1.97\%. When a barrier is quoted, the reference quantity (cell or area) must be quoted with it.

\subsection*{Change 3: a vertical field is applied}

\textbf{Reasoning.} Reflection in the midplane turns $\mathbf r$ into $-\mathbf r$ and reverses the vertical dipole, so the dipole is odd in $\mathbf r$. At the saddle, $\mathbf r$ and $-\mathbf r$ differ by a lattice vector, and the dipole there is zero. Let AB have the dipole $+p_0$ along the field $F$, and BA the dipole $-p_0$. The field raises BA by $p_0F$ and leaves the saddle energy unchanged to first order. The barrier out of BA therefore falls by $U/2$, where $U=2p_0F=E_{BA}-E_{AB}$.

The second-order term has the opposite sign. The saddle is the maximum along the path, and the maximum of a set of functions linear in $F$ is convex in $F$. The true drop is thus smaller than $U/2$.

\textbf{Calculation.} We keep the lowest harmonic of the dipole as well and let the field act on this dipole alone. On the path, the energy relative to $E_0$ is
\begin{equation}
f(\theta)=A(2\cos\theta+\cos2\theta)-B(2\sin\theta-\sin2\theta),\qquad B=\frac{U}{3\sqrt3}.
\end{equation}
With $\tan\varphi=B/A=\sqrt3\,U/(2\Delta)$ this becomes
\begin{equation}
f=\frac{A}{\cos\varphi}\,[2\cos(\theta+\varphi)+\cos(2\theta-\varphi)],
\end{equation}
\begin{equation}
f'=-\frac{4A}{\cos\varphi}\,\sin\frac{3\theta}{2}\,\cos\!\left(\frac{\theta}{2}-\varphi\right).
\end{equation}
AB and BA stay where they were, while the saddle moves to $\theta=\pi+2\varphi$, towards BA. Its energy is $-A\cos3\varphi/\cos\varphi=-A(4\cos^2\varphi-3)$. Subtracting $E_{BA}=-\tfrac32A+\tfrac12U$ gives
\begin{equation}
E_b^{BA\to AB}=\frac{\Delta}{9}-\frac U2+\frac{8\Delta}{9}\sin^2\varphi ,\qquad 0\le U<\frac{2\Delta}{3}.
\end{equation}
At $U=2\Delta/3$ we have $\varphi=\pi/6$: the saddle reaches BA and the barrier vanishes. The first-order term alone would put this point at $U=2\Delta/9$, too low by a factor of 3.

Take $p_0=e\ell$ with an assumed $\ell=$ 0.003 \AA, and $F=$ 1 V/nm. Then $U=$ 0.600 meV. The barrier out of BA falls by 0.296 meV, to 6.37 meV. The barrier out of AB is larger by $U$, namely 6.97 meV.

\subsection*{Change 4: the stacking energy gains a second harmonic}

\textbf{Reasoning.} Now the premise of a single harmonic is given up. Add a cosine term of amplitude $K>0$ for each of the next reciprocal vectors, $\mathbf G_1-\mathbf G_2$, $\mathbf G_2-\mathbf G_3$ and $\mathbf G_3-\mathbf G_1$. At AA, AB and BA all their phases are multiples of $2\pi$, so these three stackings rise together and $\Delta$ stays the same. At the saddle the three cosines sum to $-1$ instead of 3. The barrier falls although $\Delta$ does not change.

\textbf{Calculation.} On the path the added term is $K(1+2\cos3\theta)$, and the slope of the total energy is
\begin{equation}
-4\sin\frac{3\theta}{2}\cos\frac{\theta}{2}\left[A-3K\left(3-4\cos^2\frac{\theta}{2}\right)\right].
\end{equation}
For $0<K<A/9$ the bracket is positive, so the maximum between AB and BA stays at $\theta=\pi$. The curvature across the path is $2A-2K>0$ there, and the point remains a saddle. The barrier is
\begin{equation}
E_b'=\frac{\Delta}{9}-4K .
\end{equation}
An assumed $K=$ 0.2 meV meets the condition, since $A/9=$ 1.48 meV. It lowers the barrier by 12\%, to 5.87 meV. The ratio $E_b/\Delta$ becomes 0.0978 instead of $1/9=$ 0.111. A value of $\Delta$ alone therefore cannot reveal this term.

\subsection*{Summary of the model's answers}

\begin{center}
\begin{tabular}{llll}
Change & Barrier & New value (meV per cell) & $E_b=\Delta/9$? \\
\hline
Closer layers & rises & 8.14 & yes \\
Equal strain, fixed $\Delta$ & unchanged per cell & 6.67 & yes \\
Field, out of BA & falls & 6.37 & no, AB and BA split \\
Second harmonic, $K>0$ & falls & 5.87 & no, shape changed \\
\end{tabular}
\end{center}